# Residual proof-mass motion in a one-bit force-feedback limit cycle

Dear colleague,

With no input acceleration, your one-bit loop still pushes the proof mass back and forth. For a nearly free mass and a square-wave feedback of amplitude $a_f$ and period $N/f_s$, the peak displacement is

$$x_{\rm pk}=\frac{a_fN^2}{32f_s^2}.$$

An eight-sample cycle therefore gives $2a_f/f_s^2$, four times the value $a_f/(2f_s^2)$ of a four-sample cycle. Below I derive this and then show that, with one sample of loop delay and a controller lead gain $\beta>3$, eight samples is the shortest self-consistent cycle of this form.

## Premises and conventions

1. The displacement $x$ is measured relative to the chip frame, from the rest position of the spring. The input acceleration and the noise are zero.
2. The feedback force divided by the mass is $a(t)=\pm a_f$, with $a_f>0$ independent of $x$. It is held constant between sampling instants, which are spaced by $T_s=1/f_s$.
3. The limit cycle has even length $N=2m$: $m$ samples of $+a_f$, then $m$ samples of $-a_f$. Its period is $T=N/f_s$. I set $t=0$ at the start of a positive half.
4. The mass has a weak spring, with angular frequency $\omega_0$ satisfying $0<\omega_0<2\pi/T$, and a weak viscous damping rate $\gamma>0$. "Nearly free" means the limit $\gamma\to0$ first, then $\omega_0T\to0$.

The equation of motion is

$$\ddot x+\gamma\dot x+\omega_0^2x=a(t).$$

## Which motion survives

A strictly free mass could carry any added offset and drift, $x_0+v_0t$. The weak spring and damping remove this freedom, because every transient decays and a periodic response remains.

Write $\Omega=2\pi/T$ and let $a_k$ be the Fourier coefficients of $a(t)$. They vanish for $k=0$, since the two halves cancel. The response coefficients are

$$x_k=\frac{a_k}{\omega_0^2-k^2\Omega^2+i\gamma k\Omega}.$$

Since $\omega_0<\Omega$, each $|x_k|$ is bounded by $|a_k|/(k^2\Omega^2-\omega_0^2)$, whatever the damping. These bounds have a finite sum, so we may let $\gamma\to0$ term by term. The result is a $T$-periodic solution of

$$\ddot x+\omega_0^2x=a(t).$$

It is the only one. Two such solutions would differ by a free oscillation at $\omega_0$, which has period $T$ only if $\omega_0$ is a whole multiple of $\Omega$, and premise 4 excludes that.

Uniqueness lets the response inherit the symmetries of the drive:

- $a(t+T/2)=-a(t)$ implies $x(t+T/2)=-x(t)$.
- $a(T/2-t)=a(t)$ implies $x(T/2-t)=x(t)$.

At $t=0$ the first gives $x(T/2)=-x(0)$ and the second gives $x(T/2)=x(0)$. Hence

$$x(0)=x(T/2)=0.$$

The mass crosses its rest position at the instants when the force switches.

## The peak displacement

Take the positive half and measure time from its centre, $s=t-T/4$. The solution of $\ddot x+\omega_0^2x=a_f$ that vanishes at $s=\pm T/4$ is

$$x=\frac{a_f}{\omega_0^2}\left[1-\frac{\cos\omega_0s}{\cos\theta}\right],\qquad \theta=\frac{\omega_0T}{4}<\frac{\pi}{2}.$$

The constant term balances the drive, the cosine solves the undriven equation, and its coefficient enforces both end conditions. On this interval $\cos\omega_0s$ is largest at $s=0$, so the greatest excursion lies at the centre:

$$|x|_{\max}=\frac{a_f}{\omega_0^2}\left(\frac{1}{\cos\theta}-1\right).$$

The negative half gives the same magnitude with the opposite sign. Now expand for small $\theta$:

$$\frac{1}{\cos\theta}-1=\frac{\theta^2}{2}+\frac{5\theta^4}{24}+O(\theta^6).$$

With $\theta^2/\omega_0^2=T^2/16$ this becomes

$$|x|_{\max}=\frac{a_fT^2}{32}\left[1+\frac{5}{12}\theta^2+O(\theta^4)\right].$$

In the nearly free limit the bracket tends to one, and $T=N/f_s$ gives

$$\boxed{x_{\rm pk}=\frac{a_fN^2}{32f_s^2}}$$

You can check the factor by direct integration. In the free limit the velocity rises linearly from $-a_fT/4$ at $t=0$ to zero at $t=T/4$. The displacement over that quarter period is

$$\int_0^{T/4}\left(-\frac{a_fT}{4}+a_ft\right)dt=-\frac{a_fT^2}{16}+\frac{a_fT^2}{32}=-\frac{a_fT^2}{32}.$$

The minus sign says that the mass is on the negative side while the force pushes it in the positive direction.

## The shortest self-consistent cycle with one sample of delay

Let the digital controller form

$$u_n=x_n+\beta(x_n-x_{n-1}),\qquad y_n=\operatorname{sgn}u_n,$$

where $x_n=x(nT_s)$ and $\beta>0$ is a dimensionless lead gain. In the free limit, the positive half of the cycle has

$$x_n=-\frac{a_f}{2f_s^2}\,n(m-n),\qquad 0\le n\le m.$$

**No added delay.** The acceleration from $nT_s$ to $(n+1)T_s$ is $-a_fy_n$. For $N=4$, so $m=2$, the positive half needs $u_0<0$ and $u_1<0$. In units of $a_f/f_s^2$ the samples are $x_{-1}=1/2$, $x_0=0$ and $x_1=-1/2$, so

$$u_0=-\frac{\beta}{2},\qquad u_1=-\frac{1+\beta}{2}.$$

Both are negative, and the other half follows by antisymmetry. The four-sample cycle is self-consistent.

**One sample of delay.** The acceleration over the same interval is now $-a_fy_{n-1}$. The force must turn negative at $n=m$, which requires $u_{m-1}>0$. For $m\ge2$, inserting $x_{m-1}$ and $x_{m-2}$ gives

$$u_{m-1}=\frac{a_f}{2f_s^2}\left[\beta(m-3)-(m-1)\right].$$

This is negative for $m=2$ and $m=3$, which rules out four and six samples. For $m=1$ every sampled position is zero, so $u_n=0$ and the controller has no sign to act on. The first possibility is $m=4$, where $u_3>0$ requires

$$\beta>3.$$

The other decisions must be negative for $n=0,1,2$. In units of $a_f/f_s^2$ they are

$$u_0=-\frac{3\beta}{2},\qquad u_1=-\frac{3(1+\beta)}{2},\qquad u_2=-2-\frac{\beta}{2},$$

and all three are. Antisymmetry supplies the other half. Within the waveforms of premise 3, eight samples is thus the shortest self-consistent cycle of this delayed loop when $\beta>3$. These conditions establish self-consistency; that the loop has settled into this cycle remains a premise.

## Numerical illustration: the eight-sample cycle

Take a model accelerometer with assumed values throughout: sampling rate $f_s=$ 250 kHz, feedback acceleration $a_f=$ 50 m/s², spring frequency $\omega_0/2\pi=$ 1 kHz and lead gain $\beta=$ 4. The loop has one sample of delay and runs in its eight-sample cycle, with damping taken to zero as above.

The period is $T=8/f_s=$ 32 μs, and the peak displacement is

$$x_{\rm pk}=\frac{2a_f}{f_s^2}=1.60\ \text{nm}.$$

The peak-to-peak motion is twice this, 3.20 nm. A four-sample cycle with the same $a_f$ and $f_s$ would have a peak of 0.400 nm.

To test the nearly free limit, use the full spring formula. Here $\theta=$ 0.0503, and the spring raises the peak by 0.11 percent. The same formula gives the sampled positions and controller signals during the positive half:

| $n$ | $x_n$ (nm) | $u_n$ (nm) | decision $y_n$ |
|---|---|---|---|
| 0 | 0 | −4.80 | −1 |
| 1 | −1.20 | −6.01 | −1 |
| 2 | −1.60 | −3.20 | −1 |
| 3 | −1.20 | 0.401 | +1 |

The decision at $n=3$ takes effect one sample later, at $n=4$, exactly where the force must reverse. The cycle therefore sustains itself with the spring included, and the model's residual proof-mass motion has a peak of 1.60 nm in the nearly free limit.